# Where Exponential Localization Fails in a Disordered Chain: verification in Python

```python
# Result under test: vanishing Lyapunov exponent gamma at isolated energies of disordered chains
#   -t_n psi_{n+1} - t_{n-1} psi_{n-1} + eps_n psi_n = E psi_n ; energies in lead hopping t=1, lengths in sites.
# Random dimers: units are a host site eps=0 (prob q=1-p) or a pair eps=v,v (prob p); x=v-E; cos k0=-v/2.
#   T(E=v)=1 for |v|<2 with host leads; gamma~c x^2 for small x, c=p v^2/(2q(1+p)(4-v^2)); density rho=1/(2 pi sin k0).
# Hopping disorder, E=0, L random bonds, sigma^2=var ln t: T=1/cosh^2 X, X=sum (-1)^j ln t_j, s=sigma sqrt L,
#   <ln T>=-2s sqrt(2/pi)+2ln2-pi^2/(6 s sqrt(2pi)) for normal ln t and large s; gamma(E) ~ sigma^2/ln(1/|E|) for small E.
# T is computed from the Green function with lead self-energies, T=Gamma^2 |G_1N|^2.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigvalsh_tridiagonal, eigh_tridiagonal

rng = np.random.default_rng(7)
G0 = 2 * constants.e**2 / constants.h * 1e6  # microsiemens


def lead_sigma(E, lead_eps):
    c = -(E - lead_eps) / 2
    return -(c + 1j * np.sqrt(1 - c * c))


def log_T(E, stops, onsite, bond, lead_eps=0.0):
    """ln T by recursive Green function for chains closed after each site number in stops."""
    sig = lead_sigma(E, lead_eps)
    ln_gam = np.log(-2 * sig.imag)
    S, acc, out, last = sig, 0.0, {}, max(stops)
    for n in range(last):
        den = E - onsite(n) - S
        if n + 1 in stops:
            out[n + 1] = 2 * ln_gam + 2 * (acc - np.log(np.abs(den - sig)))
        if n + 1 < last:
            tb = bond(n)
            g = 1 / den
            acc = acc + np.log(np.abs(g) * tb)
            S = tb * tb * g
    return out


def unit_bond(n):
    return 1.0


def dimer_chain(units, p):
    d = rng.random(units) < p
    return np.repeat(d, 1 + d.astype(int))


def coeff(p, v):
    return p * v * v / (2 * (1 - p) * (1 + p) * (4 - v * v))


# recursion against dense inversion
e, tb, E = rng.normal(size=12), np.exp(0.4 * rng.normal(size=11)), 0.3
H = np.diag(e).astype(complex) - np.diag(tb, 1) - np.diag(tb, -1)
sg = lead_sigma(E, 0.0)
H[0, 0] += sg
H[-1, -1] += sg
T_dense = (2 * sg.imag)**2 * abs(np.linalg.inv(E * np.eye(12) - H)[0, -1])**2
assert abs(np.log(T_dense) - log_T(E, {12}, lambda n: e[n], lambda n: tb[n])[12]) < 1e-10

# independent weak site disorder
E, W, N = 0.8, 0.6, 2000
lt = log_T(E, {N}, lambda n: W * (rng.random(2000) - 0.5), unit_bond)[N]
g_num, g_th = -lt.mean() / (2 * N), W * W / 12 / (2 * (4 - E * E))
assert abs(g_num / g_th - 1) < 0.05  # 1% sampling error plus higher order in W
print(f"Anderson E={E} t, box width W={W} t, N={N} sites: gamma num {g_num:.5f}, formula {g_th:.5f} /site")

# dimer algebra
xs = sp.symbols('x')
Ms = sp.Matrix([[xs, -1], [1, 0]])
assert (Ms * Ms - xs * Ms + sp.eye(2)).expand() == sp.zeros(2, 2)
v, p = 1.2, 0.5
k0 = np.arccos(-v / 2)
c = coeff(p, v)
rho = 1 / (2 * np.pi * np.sin(k0))
print(f"dimers: v={v} t, p={p}, k0={k0:.4f} rad, sin k0={np.sin(k0):.4f}")
print(f"c={c:.5f} /(site t^2), rho={rho:.5f} /(site t)")
for x in (0.5, -0.3, 0.1):
    En = v - x
    T1 = np.exp(log_T(En, {2}, lambda n: v, unit_bond)[2])
    beta2 = x * x * v * v / (4 - En * En)
    assert abs(1 / T1 - 1 - beta2) < 1e-12
print(f"single dimer x={x}: |beta|^2={beta2:.6f}, T={T1:.6f}")

# leads made of the dimer material
Tb_all = []
for _ in range(30):
    ch = dimer_chain(100, p)
    Tb = np.exp(log_T(v, {len(ch)}, lambda n: v * ch[n], unit_bond, lead_eps=v)[len(ch)])
    na = int((~ch).sum())
    assert abs(Tb - 1 / (1 + (np.sin(na * k0) / np.tan(k0))**2)) < 1e-10
    Tb_all.append(Tb)
assert 1 - v * v / 4 - 1e-12 <= min(Tb_all) < 0.9
print(f"b leads, 30 chains of 100 units: min T={min(Tb_all):.4f}, bound 1-v^2/4={1 - v * v / 4:.4f}")

# resonance at or outside the host band edge
ch = dimer_chain(400, p)
na = int((~ch).sum())
norms = {}
for vv in (2.0, 2.5):
    M = np.eye(2)
    for b in ch:
        M = np.array([[vv * b - vv, -1.0], [1.0, 0.0]]) @ M
    norms[vv] = np.linalg.norm(M, 2)
assert abs(norms[2.0] / na - 2) < 0.02
assert abs(np.log(norms[2.5]) / na - np.arccosh(1.25)) < 0.01
print(f"400 units, n_a={na}: v=2: |M|/n_a={norms[2.0] / na:.4f} (linear growth)")
print(f"v=2.5: ln|M|/n_a={np.log(norms[2.5]) / na:.4f}, arccosh(v/2)={np.arccosh(1.25):.4f} /host site")

# gamma near resonance by site recursion, mean of +x and -x removes the cubic term
x = 0.04
P = np.array([0.5, 0.5, 0.25, 0.25])[:, None]
V = np.array([1.2, 1.2, 1.5, 1.5])[:, None]
Xd = np.array([x, -x, x, -x])[:, None]
a1, a0 = rng.normal(size=(2, 4, 2000))
for step in range(8500):
    if step == 500:
        start, sites = np.log(np.hypot(a1, a0)), np.zeros(4)
    d = rng.random((4, 2000)) < P
    b1 = np.where(d, Xd, Xd - V) * a1 - a0
    a1, a0 = np.where(d, Xd * b1 - a1, b1), np.where(d, b1, a1)
    if step >= 500:
        sites += 2000 + d.sum(axis=1)
gam = (np.log(np.hypot(a1, a0)) - start).sum(axis=1) / sites
for i in (0, 2):
    c_num, c_th = gam[i:i + 2].mean() / x**2, coeff(P[i, 0], V[i, 0])
    assert abs(c_num / c_th - 1) < 0.05  # 1% sampling error plus order x^2
    print(f"p={P[i, 0]}, v={V[i, 0]} t, x=+-{x}: gamma/x^2 num {c_num:.4f}, c {c_th:.4f} /site")

# resonance, transparent window, state count
for units in (1000, 4000):
    chains = [dimer_chain(units, p) for _ in range(2000)]
    nmax = max(map(len, chains))
    mask = np.zeros((nmax, 2000), bool)  # padding with host sites extends the lead
    for j, ch in enumerate(chains):
        mask[:len(ch), j] = ch
    Lm = units * (1 + p)
    dstar = 1 / np.sqrt(2 * c * Lm)
    res = log_T(v, {nmax}, lambda n: v * mask[n, :200], unit_bond)[nmax]
    assert np.abs(res).max() < 1e-8
    lt = log_T(np.array([[v + dstar], [v - dstar]]), {nmax}, lambda n: v * mask[n], unit_bond)[nmax]
    assert abs(lt.mean() + 1) < 0.07
    count = np.mean([len(eigvalsh_tridiagonal(v * ch, -np.ones(len(ch) - 1), select='v',
                     select_range=(v - dstar, v + dstar))) for ch in chains[:20]])
    assert abs(count / (2 * dstar * rho * Lm) - 1) < 0.03
    print(f"{units} units, mean L={Lm:.0f} sites: max|ln T(E=v)|={np.abs(res).max():.1e} (200 chains)")
    print(f"  delta*={dstar:.5f} t, <ln T> averaged over E=v+delta* and v-delta*: {lt.mean():.3f} (2000 chains)")
    print(f"  states in window: counted {count:.2f}, formula {2 * dstar * rho * Lm:.2f}, fraction {count / Lm:.4f}")
pair = np.stack([chains[0], rng.permutation(chains[0])], axis=1)
lt = log_T(v, {len(pair)}, lambda n: v * pair[n], unit_bond)[len(pair)]
assert abs(lt[0]) < 1e-8 and lt[1] < -100
print(f"one chain, {len(pair)} sites, E=v: T={np.exp(lt[0]):.10f}, G={G0 * np.exp(lt[0]):.3f} uS")
print(f"same sites shuffled: ln T={lt[1]:.1f}, -lnT/2L={-lt[1] / (2 * len(pair)):.4f} /site")

# hopping disorder
sigma, Ls = 0.5, (100, 400, 800, 1600)


def hopping_run(draw, onsite=lambda n: 0.0):
    walk, snap = [0.0], {}

    def bond(n):
        y = draw(n + 1)
        walk[0] = walk[0] + (-1)**(n + 1) * y
        if n + 1 in all_L:
            snap[n + 1] = walk[0]
        return np.exp(y)
    all_L = set(Ls) | {101}
    out = log_T(0.0, {L + 1 for L in all_L}, onsite, bond)
    return {L: out[L + 1] for L in all_L}, snap


def ln_sech2(X):
    return -2 * (np.abs(X) + np.log1p(np.exp(-2 * np.abs(X))) - np.log(2))


def mean_lnT(s):
    return -2 * s * np.sqrt(2 / np.pi) + 2 * np.log(2) - np.pi**2 / (6 * s * np.sqrt(2 * np.pi))


def mean_T(s):
    return np.sqrt(2 / np.pi) / s * (1 - np.pi**2 / (24 * s * s))


def growth_ratio(f):
    return (f[1600].mean() - f[800].mean()) / (f[800].mean() - f[400].mean())


def sem(a):
    return a.std() / np.sqrt(a.size)


f, snap = hopping_run(lambda j: sigma * rng.standard_normal(20000))
print(f"hopping: log-normal, sigma={sigma}, E=0, 20000 chains")
for L in f:
    assert np.abs(f[L] - ln_sech2(snap[L])).max() < 1e-8
for L in (100, 400, 1600):
    s = sigma * np.sqrt(L)
    w = lambda y: 2 * np.exp(-y * y / (2 * s * s)) / (s * np.sqrt(2 * np.pi))
    q_ln = quad(lambda y: w(y) * ln_sech2(y), 0, 10 * s, points=[1, 5], limit=200)[0]
    q_T = quad(lambda y: w(y) * np.exp(ln_sech2(y)), 0, 30, points=[1, 5], limit=200)[0]
    assert abs(q_ln - mean_lnT(s)) < 0.4 / s**3 and abs(q_T / mean_T(s) - 1) < 2 / s**4
    T = np.exp(f[L])
    assert abs(f[L].mean() - mean_lnT(s)) < 4 * sem(f[L])
    assert abs(T.mean() - mean_T(s)) < 4 * sem(T)
    print(f"L={L} bonds, s={s:.1f}: <ln T> num {f[L].mean():.2f}+-{sem(f[L]):.2f}, formula {mean_lnT(s):.3f}")
    print(f"  <T> num {T.mean():.4f}+-{sem(T):.4f}, formula {mean_T(s):.4f}; -<lnT>/2L={-mean_lnT(s) / (2 * L):.4f}")
sd = 2 * s * np.sqrt(1 - 2 / np.pi)
assert abs(f[1600].std() / sd - 1) < 0.03
print(f"L=1600: std ln T num {f[1600].std():.2f}, formula {sd:.2f}; limit std/|mean|={np.sqrt(np.pi / 2 - 1):.4f}")
print(f"L=1600: G0={G0:.3f} uS, geometric-mean G={G0 * np.exp(mean_lnT(s)):.2e} uS, mean G={G0 * mean_T(s):.3f} uS")
r_pure = growth_ratio(f)
assert abs(r_pure - np.sqrt(2)) < 0.15
fu, _ = hopping_run(lambda j: np.sqrt(3) * sigma * (2 * rng.random(5000) - 1))
assert abs(fu[1600].mean() - mean_lnT(s)) < 4 * sem(fu[1600])
print(f"uniform ln t, same sigma, L=1600: <ln T>={fu[1600].mean():.2f}+-{sem(fu[1600]):.2f}")
mu = 0.05
fd, _ = hopping_run(lambda j: mu * (-1)**j + sigma * rng.standard_normal(2000))
lin = -2 * mu * 1600 + 2 * np.log(2)
assert abs(fd[1600].mean() - lin) < 4 * sem(fd[1600])
print(f"staggered mu={mu}, L=1600: <ln T> num {fd[1600].mean():.1f}+-{sem(fd[1600]):.1f}, formula {lin:.1f}")
fs, _ = hopping_run(lambda j: sigma * rng.standard_normal(2000), lambda n: rng.random(2000) - 0.5)
r_site = growth_ratio(fs)
assert abs(r_site - 2) < 0.1
print(f"added site disorder W=1 t, L=1600: <ln T>={fs[1600].mean():.1f}")
print(f"growth ratio L=400,800,1600: pure {r_pure:.3f} (sqrt2={np.sqrt(2):.3f}), with site disorder {r_site:.3f}")

# zero mode of an open chain with an odd number of sites
y = sigma * rng.standard_normal(40)
ev, vec = eigh_tridiagonal(np.zeros(41), -np.exp(y))
i0 = np.argmin(np.abs(ev))
psi = vec[:, i0]
walk = np.concatenate([[0.0], np.cumsum(y[0::2] - y[1::2])])
assert abs(ev[i0]) < 1e-12 and np.abs(psi[1::2]).max() < 1e-9
assert np.abs(np.log(np.abs(psi[0::2] / psi[0])) - walk).max() < 1e-7
print(f"zero mode, 41 sites: max weight on other sublattice {np.abs(psi[1::2]).max()**2:.0e}")

# gamma at small nonzero energy
En = np.array([[1e-4], [1e-8]])
R, t2, acc = np.ones((2, 2000)), np.ones(2000), np.zeros((2, 2000))
burn, nmeas = 5000, 20000
for step in range(burn + nmeas):
    R = En - t2 / R
    y = sigma * rng.standard_normal(2000)
    if step >= burn:
        acc += np.log(np.abs(R)) - y
    t2 = np.exp(2 * y)
gE = acc.mean(axis=1) / nmeas
errE = acc.std(axis=1) / nmeas / np.sqrt(2000)
slope = (1 / gE[1] - 1 / gE[0]) / np.log(En[0, 0] / En[1, 0])
assert np.all(gE > 20 * errE)
assert abs(slope * sigma**2 - 1) < 0.05  # 1% sampling error plus subleading 1/ln E terms
for i in (0, 1):
    lead = sigma**2 / np.log(1 / En[i, 0])
    print(f"E={En[i, 0]:.0e} t: gamma num {gE[i]:.5f}+-{errE[i]:.5f}, leading log {lead:.5f} /site")
print(f"slope d(1/gamma)/dln(t/E): num {slope:.3f}, 1/sigma^2={1 / sigma**2:.3f} sites")
print("checks complete")
```

Running it gives:

```
Anderson E=0.8 t, box width W=0.6 t, N=2000 sites: gamma num 0.00445, formula 0.00446 /site
dimers: v=1.2 t, p=0.5, k0=2.2143 rad, sin k0=0.8000
c=0.18750 /(site t^2), rho=0.19894 /(site t)
single dimer x=0.1: |beta|^2=0.005161, T=0.994865
b leads, 30 chains of 100 units: min T=0.6431, bound 1-v^2/4=0.6400
400 units, n_a=204: v=2: |M|/n_a=2.0000 (linear growth)
v=2.5: ln|M|/n_a=0.6957, arccosh(v/2)=0.6931 /host site
p=0.5, v=1.2 t, x=+-0.04: gamma/x^2 num 0.1883, c 0.1875 /site
p=0.25, v=1.5 t, x=+-0.04: gamma/x^2 num 0.1720, c 0.1714 /site
1000 units, mean L=1500 sites: max|ln T(E=v)|=0.0e+00 (200 chains)
  delta*=0.04216 t, <ln T> averaged over E=v+delta* and v-delta*: -1.007 (2000 chains)
  states in window: counted 25.25, formula 25.16, fraction 0.0168
4000 units, mean L=6000 sites: max|ln T(E=v)|=0.0e+00 (200 chains)
  delta*=0.02108 t, <ln T> averaged over E=v+delta* and v-delta*: -1.007 (2000 chains)
  states in window: counted 50.20, formula 50.33, fraction 0.0084
one chain, 5987 sites, E=v: T=1.0000000000, G=77.481 uS
same sites shuffled: ln T=-563.2, -lnT/2L=0.0470 /site
hopping: log-normal, sigma=0.5, E=0, 20000 chains
L=100 bonds, s=5.0: <ln T> num -6.75+-0.04, formula -6.724
  <T> num 0.1551+-0.0020, formula 0.1570; -<lnT>/2L=0.0336
L=400 bonds, s=10.0: <ln T> num -14.65+-0.08, formula -14.637
  <T> num 0.0812+-0.0016, formula 0.0795; -<lnT>/2L=0.0183
L=1600 bonds, s=20.0: <ln T> num -30.83+-0.17, formula -30.562
  <T> num 0.0394+-0.0011, formula 0.0399; -<lnT>/2L=0.0096
L=1600: std ln T num 24.22, formula 24.11; limit std/|mean|=0.7555
L=1600: G0=77.481 uS, geometric-mean G=4.13e-12 uS, mean G=3.088 uS
uniform ln t, same sigma, L=1600: <ln T>=-30.35+-0.34
staggered mu=0.05, L=1600: <ln T> num -159.3+-0.9, formula -158.6
added site disorder W=1 t, L=1600: <ln T>=-350.6
growth ratio L=400,800,1600: pure 1.422 (sqrt2=1.414), with site disorder 2.000
zero mode, 41 sites: max weight on other sublattice 2e-30
E=1e-04 t: gamma num 0.02802+-0.00005, leading log 0.02714 /site
E=1e-08 t: gamma num 0.01390+-0.00005, leading log 0.01357 /site
slope d(1/gamma)/dln(t/E): num 3.936, 1/sigma^2=4.000 sites
checks complete
```
